# Implicit-Midpoint Gilbert Dynamics with an Energy Law at Any Step Size

## The form of the energy law

Suppose a time step carries a magnetization direction from $m^0$ to $m^1$, with $\Delta m=m^1-m^0$. Let $e$ be the energy divided by the magnetic moment, so that $e$ has the unit of a field. The gyromagnetic ratio $\gamma$ and the step $\Delta t$ form one field, $1/(\gamma\Delta t)$. The loss must be a scalar, must vanish when nothing moves, and must vanish with the damping constant $\alpha$. The simplest candidate is

$$e(m^1)-e(m^0)=-C\,\frac{\alpha\,|\Delta m|^2}{\gamma\,\Delta t}.\tag{1}$$

Exchanging $m^0$ with $m^1$ and $\Delta t$ with $-\Delta t$ reverses the sign of both sides. This suggests, though it does not require, a scheme that treats the two ends of the step alike.

Dimensions alone would let $C$ depend on $\gamma\Delta t$ times a field. The continuous equation fixes its small-step limit. In Gilbert form,

$$\dot m=-\gamma\,m\times b+\alpha\,m\times\dot m=-m\times(\gamma b-\alpha\dot m),\tag{2}$$

where $\gamma>0$ and $b=-\partial e/\partial m$ is the local field in tesla. A cross product is perpendicular to its second factor, so $\dot m\cdot(\gamma b-\alpha\dot m)=0$, or $\gamma b\cdot\dot m=\alpha|\dot m|^2$. In a static field $\dot e=-b\cdot\dot m$, hence

$$\dot e=-\frac{\alpha}{\gamma}|\dot m|^2 .\tag{3}$$

Replacing $\dot m$ by $\Delta m/\Delta t$ and multiplying by $\Delta t$ gives (1) with $C=1$. The design task is to keep $C=1$ at finite $\Delta t$.

## What the naive step does

Take one spin in a uniform field $B$ along $z$, without damping. The explicit Euler step is $m^1=m^0-\gamma\Delta t\,m^0\times B$. The increment is perpendicular to $m^0$, so

$$|m^1|^2=1+x^2\sin^2\theta,\qquad x=\gamma B\Delta t,$$

where $\theta$ is the angle between $m^0$ and the field. The length grows at every step unless the spin lies along the field.

Rescaling $m^1$ to unit length moves the fault into the energy. The increment has no $z$ component, so rescaling turns $\cos\theta$ into $\cos\theta/\sqrt{1+x^2\sin^2\theta}$. For $\cos\theta>0$ the energy $e=-B\cos\theta$ rises, although nothing supplies energy.

Weak damping adds $\alpha x\sin^2\theta$ to $\cos\theta$ in one step. To leading order in $\alpha$ and $x$, the two effects together give

$$\Delta\cos\theta\simeq x\sin^2\theta\left(\alpha-\tfrac12x\cos\theta\right).$$

The damped spin gains energy when $x\cos\theta>2\alpha$. For $\alpha=0.02$, $B=500$ mT, $\gamma=0.17609$ rad/(ps T) and $\cos\theta$ near 1, this happens above $\Delta t=0.04/(0.17609\times0.5)=0.45$ ps. Precession would be well resolved at that step, yet the spin moves away from its minimum.

Now consider a quadratic energy. Let $m$ collect the unit vectors $m_i$ of $N$ cells with equal moments $\mu=M_sV$, and let

$$e(m)=\tfrac12\,m\cdot Dm-B\cdot m,\qquad b(m)=B-Dm .\tag{4}$$

Here $e$ is the total energy divided by $\mu$. The symmetric matrix $D$ can hold anisotropy that is quadratic in $m$, along one or more axes, as well as demagnetization and discretized exchange. Fourfold anisotropy is quartic and is not included. The field $B$ is static but may differ between cells. Dots run over all components, and cross products are taken cell by cell. Expanding about the old state gives

$$e(m^1)-e(m^0)=-b(m^0)\cdot\Delta m+\tfrac12\Delta m\cdot D\Delta m .$$

The Euler step has two faults. Its increment is perpendicular to $m^0$, whereas constant length requires it to be perpendicular to $m^0+m^1$. Its field $b(m^0)$ also misses the second-order energy term.

## The midpoint repairs both faults

Both point to the average $u=(m^0+m^1)/2$. For the length,

$$|m_i^1|^2-|m_i^0|^2=(m_i^1+m_i^0)\cdot(m_i^1-m_i^0)=2u_i\cdot\Delta m_i .\tag{5}$$

For the energy, symmetry of $D$ makes the mixed terms cancel in

$$\tfrac12m^1\!\cdot Dm^1-\tfrac12m^0\!\cdot Dm^0=\tfrac12(m^1+m^0)\cdot D(m^1-m^0)=u\cdot D\Delta m .$$

Subtracting $B\cdot\Delta m$ gives an identity with no remainder:

$$e(m^1)-e(m^0)=-b(u)\cdot\Delta m .\tag{6}$$

We therefore evaluate every undifferentiated $m$ in (2) at $u$:

$$\frac{\Delta m}{\Delta t}=-\gamma\,u\times b(u)+\alpha\,u\times\frac{\Delta m}{\Delta t}.\tag{7}$$

This is the implicit midpoint step. In each cell the right side is perpendicular to $u_i$, so (5) gives constant length. Multiplying (7) by $\Delta t$ yields

$$\Delta m=-u\times\left[\gamma\Delta t\,b(u)-\alpha\Delta m\right].$$

The dot product with the bracket is zero:

$$\gamma\Delta t\,b(u)\cdot\Delta m=\alpha|\Delta m|^2 .$$

Inserting this in (6) gives

$$\boxed{\,e(m^1)-e(m^0)=-\frac{\alpha}{\gamma\Delta t}|\Delta m|^2\,}\tag{8}$$

for every $\Delta t>0$. Without damping the energy is conserved. With $\alpha>0$ it cannot rise, and it stays equal only if $\Delta m=0$. Then $u=m^0$, and (7) requires $m^0\times b(m^0)=0$: the old state was an equilibrium.

The law concerns an exactly solved step. It does not yet say that a solution exists, that there is only one, or that the step is accurate.

## Existence and uniqueness

Substitute $\Delta m=2(u-m^0)$ in (7), multiply by $\Delta t/2$, and write $h=\gamma\Delta t/2$. Since $u\times u=0$, the damping term becomes $\alpha u\times(u-m^0)=-\alpha u\times m^0$. The unknown $u$ must satisfy

$$F(u)=u-m^0+u\times g(u)=0,\qquad g(u)=h\,b(u)+\alpha m^0,\tag{9}$$

after which $m^1=2u-m^0$.

A root exists for any $h$. The cross product drops out of $u\cdot F$, so on the sphere $|u|^2=N$

$$u\cdot F=|u|^2-u\cdot m^0\ge N-\sqrt N\sqrt N=0,$$

because $|m^0|=\sqrt N$. If $F$ had no zero in the ball $|u|\le\sqrt N$, the continuous map $u\mapsto-\sqrt N\,F/|F|$ would take the ball into itself. By Brouwer's theorem it would have a fixed point. That point would lie on the sphere and have $u\cdot F=-\sqrt N|F|<0$, a contradiction.

For uniqueness, let $u$ and $w$ be two roots and $d=u-w$. Subtract their equations, using $g(u)-g(w)=-hDd$:

$$0=d+d\times g(u)-h\,w\times Dd .$$

The dot product with $d$ removes the middle term and leaves $|d|^2=h\,d\cdot(w\times Dd)$. Because $d\cdot(w\times d)=0$, we may replace $D$ by $D-cI$. Let $\lambda_{\max}$ and $\lambda_{\min}$ be the extreme eigenvalues of $D$. With $c$ halfway between them, $D-cI$ stretches no vector by more than $(\lambda_{\max}-\lambda_{\min})/2$. At a root, $u_i\cdot F_i=0$ gives $|u_i|^2=u_i\cdot m_i^0$, so $|u_i|\le1$, and likewise $|w_i|\le1$. Thus

$$|d|^2\le\frac{\gamma\Delta t}{4}(\lambda_{\max}-\lambda_{\min})|d|^2 .$$

The root is unique if

$$\gamma\Delta t\,(\lambda_{\max}-\lambda_{\min})<4 .\tag{10}$$

Neither $B$ nor $\alpha$ enters. The condition is sufficient; crossing it need not create another root.

The opposite limit shows what can happen. Take one spin with $B=0$, $\alpha=0$, $D=\mathrm{diag}(0,30,-300)$ mT and $m^0=(0.6,0.48,0.64)$. For large $h$, a root of ordinary size must nearly satisfy $u\times Du=0$, so it lies near an axis $\hat e_k$. The condition $|u|^2=u\cdot m^0$ then gives $u\simeq m^0_k\hat e_k$. There are three such roots, and $m^1=2u-m^0$ is $m^0$ turned by $180^\circ$ about the axis.

Small roots can also exist. Put $u=s/\sqrt h$; to leading order $s\times Ds=-m^0$. With $D$ in tesla the components are

$$s_ys_z=\frac{m^0_x}{0.33},\qquad s_zs_x=-\frac{m^0_y}{0.30},\qquad s_xs_y=-\frac{m^0_z}{0.03}.$$

The product of the right sides is positive, so there are two solutions, $\pm s$. For both, $m^1$ approaches $-m^0$ as $h$ grows, though at $\Delta t=10$ ns it is still about $30^\circ$ away. The count is five. A Newton search from 150 random starts at $\Delta t=10$ ns also found five distinct roots. All conserve energy, and none follows the precession. The energy law cannot select the physical branch.

## The algorithm and an inexact solution

Let $[a]_\times$ be the block matrix for which $[a]_\times v=a\times v$. A change $\delta$ in $u$ changes $F$ by $\delta+\delta\times g-hu\times D\delta$. Since $\delta\times g=-g\times\delta$, the Jacobian is

$$J=I-[g]_\times-h[u]_\times D .\tag{11}$$

One time step then runs as follows.

1. Start from $u=m^0$ and form $g$, $F$ and $J$.
2. Solve $J\delta=-F$. Replace $u$ by $u+t\delta$, beginning with $t=1$ and halving $t$ until $|F|$ falls.
3. Repeat until $|F|$ reaches rounding level, then set $m^1=2u-m^0$. Do not rescale it.
4. If the iteration stalls, restart from another point in the unit ball of each cell. Above limit (10), a restart may select a different branch.

Under (10), and with all $|u_i|\le1$, the estimate used for uniqueness gives $\delta\cdot J\delta>0$ for $\delta\ne0$, so $J$ is invertible there. This does not prove that Newton's method converges from every start.

Suppose it stops with residual $r=F(u)$. Put $s=u-m^0$ and $q=h\,b(u)-\alpha s$. Because $u\times m^0=-u\times s$, equation (9) becomes $s=r-u\times q$. Before the step the lengths are one, so

$$|m_i^1|^2-1=4u_i\cdot s_i=4u_i\cdot r_i .$$

The dot product with $q$ gives $q\cdot s=q\cdot r$, or $h\,b\cdot s=\alpha|s|^2+q\cdot r$. Equation (6) with $\Delta m=2s$ then becomes

$$e(m^1)-e(m^0)=-\frac2h\left(\alpha|s|^2+q\cdot r\right).\tag{12}$$

Decay is assured as long as $-q\cdot r<\alpha|s|^2$. Near equilibrium $|s|$ becomes small, so a loose fixed tolerance no longer guarantees monotonic decay there.

## What a large step costs

Expanding a smooth solution about the middle of the step shows that $u$ and $\Delta m/\Delta t$ differ from the central value and derivative by terms of order $\Delta t^2$. The scheme is second order. Its error in precession follows from a uniform field with $D=0$ and $\alpha=0$. Let the transverse component have length $\rho$ and turn by $\varphi$. The chord is $|\Delta m|=2\rho\sin(\varphi/2)$, and the transverse part of $u$ has length $\rho\cos(\varphi/2)$. Equation (7) gives

$$2\rho\sin\frac\varphi2=x\rho\cos\frac\varphi2,\qquad \varphi=2\arctan\frac x2 .\tag{13}$$

The true angle is $x$. At 500 mT and 10 ps, $x=0.880$ rad or $50.44^\circ$, while the midpoint step turns by $47.52^\circ$, a shortfall of 5.8% of the true angle.

Damping slows too. For small $\alpha$, insert the chord in (8) and use $\sin^2(\varphi/2)=(x^2/4)/(1+x^2/4)$:

$$-\frac{\Delta e}{\Delta t}\simeq\frac{\alpha\gamma B^2\rho^2}{1+x^2/4}.\tag{14}$$

The numerator is the continuous loss rate. The denominator is the numerical slowing.

There is also a general bound. Two unit vectors differ by at most 2, so $|\Delta m|^2\le4N$ and

$$e(m^0)-e(m^1)\le\frac{4\alpha N}{\gamma\Delta t}.\tag{15}$$

A very large step is thus a poor way to relax a magnet: the allowed loss per step falls as $1/\Delta t$.

## A perpendicular memory layer

Consider a single-spin model of a CoFeB free layer in a magnetic memory cell. Rough typical values are a diameter of 30 nm, thickness 1.5 nm, $\mu_0M_s=1.2$ T and $\alpha=0.02$. The net perpendicular anisotropy field, after demagnetization, is 300 mT; an elliptical outline of the same area, with an axis ratio of about 1.35, adds roughly 30 mT in the plane. These give the matrix $D$ used above. A static field of 500 mT along $-z$ opposes the magnetization, which starts $10^\circ$ from $+z$ in the $xz$ plane.

The eigenvalues of $D$ span 330 mT, so (10) guarantees one root below

$$\Delta t=\frac4{0.17609\times0.330}=68.8\ \text{ps}.$$

In field units, the starting energy is $-150\cos^210^\circ+500\cos10^\circ=346.9$ mT. The reversed minimum has $-150-500=-650$ mT. Full reversal releases 996.9 mT. With $\mu=M_sV$, each millitesla corresponds to 6.320 meV, so the release is 6.30 eV.

With damping switched off, 1000 midpoint steps of 10 ps changed the energy by at most $3.9\times10^{-13}$ mT. For 200 steps of 1000 ps the figure was $2.2\times10^{-13}$ mT. These are rounding errors. Classical fourth-order Runge–Kutta, without rescaling, ended 1000 steps of 10 ps with an energy error of $5.0\times10^{-3}$ mT. Its vector had also shortened by $3.1\times10^{-4}$, which partly hides the error; rescaled to unit length, the final state is off by $0.057$ mT. That is about 2% of the 3.1 mT by which the start lies below the energy maximum at $+z$. The midpoint rule's advantage here is the guarantee, not a rescue from a large error.

For an independent damped trajectory we need the explicit equation. Taking $m\times$ of (2) and using $m\cdot\dot m=0$ gives $m\times\dot m=-\gamma m\times(m\times b)-\alpha\dot m$. Substitution back into (2) yields

$$\dot m=-\frac{\gamma}{1+\alpha^2}\left[m\times b+\alpha\,m\times(m\times b)\right].$$

An adaptive eighth-order Runge–Kutta integration gives 2701.5 ps for $m_z$ to reach zero. The midpoint results are:

| Step (ps) | Time to $m_z=0$ (ps) |
|---:|---:|
| 1 | 2702.6 |
| 10 | 2835.9 |
| 50 | 6350.9 |

Every step in these three runs lowered the energy. The times are nevertheless late by 0.04%, 5.0% and 135% of the reference. Equation (14) accounts for the trend. Along $z$, the net field magnitude grows from about 200 mT near the start to 500 mT at the equator. The uniform-field slowing factor then runs from 1.03 to 1.19 at 10 ps, and from 1.8 to 5.8 at 50 ps. The observed ratios, 1.05 and 2.35, lie within these ranges. The 50 ps step satisfies the uniqueness condition and still gives a poor reversal time.

At 1000 ps, bound (15) allows $0.08/(0.17609\times1000)$ T, or 0.454 mT, per step. Full reversal needs at least $996.9/0.4543$, rounded up to 2195 steps, or about 2.2 µs of simulated time. The first 300 steps released only 9.5 mT. Their mean loss was $9.5/300=0.032$ mT. Since (8) makes the loss proportional to $|\Delta m|^2$, the rms chord was $2\sqrt{0.032/0.454}=0.53$, far below the 2 assumed by the bound.

## Where the law and the model stop

The midpoint field does not conserve a quartic energy. Add $c\,m_z^4/4$, and let $\zeta=\Delta m_z$. Expanding $(u_z\pm\zeta/2)^4$ gives

$$\frac c4\left[(m_z^1)^4-(m_z^0)^4\right]=c\,u_z^3\zeta+\frac c4u_z\zeta^3 .$$

The midpoint field $-cu_z^3$ balances the first term and leaves the second as an energy error, of either sign. For $c=20$ mT, $m^0=(0.6,0.48,0.64)$, the same $D$, and 400 mT along $x$, one undamped 10 ps step gains 0.047 mT.

A field changing from $B^0$ to $B^1$ also alters the balance. If the step uses their mean $\bar B$,

$$-B^1\!\cdot m^1+B^0\!\cdot m^0=-\bar B\cdot\Delta m-u\cdot(B^1-B^0).$$

The last term is work done by the changing field, so it must be added to (8). It is physical, and it may raise the energy.

In a real cell, temperature is a larger concern than the integration error at 1 ps. At 300 K, $k_BT/\mu=4.09$ mT. The zero-field barrier of 150 mT is then $36.7\,k_BT$, below the roughly $60\,k_BT$ often sought for long retention. Averaging over the Boltzmann distribution in the upper well gives an rms tilt of $9.4^\circ$. With all else fixed, the reference reversal time is 3751 ps from $5^\circ$ and 1692 ps from $20^\circ$. Thermal spread in the starting angle thus shifts the time by about a nanosecond, and thermal kicks during the motion can raise the energy. Adding a rough quartic term of 20 mT with $D$ unchanged shortens the $10^\circ$ result to 2562 ps, a change of 5%. This comes from the lower net anisotropy field near $+z$, now 280 mT; if $D$ is adjusted to keep that field at 300 mT, the time instead rises to about 2740 ps, or by 1.4%. Memory cells are commonly written by spin-polarized current, whose torque can also supply energy; the static-field result is not a prediction of their write time.

The single-spin assumption can be examined at the start. The softest uniform tilt has stiffness $300-500=-200$ mT, which is negative because the state is unstable. For exchange energy density $A|\nabla m|^2$, a mode of wavenumber $k$ gains a field $2Ak^2/M_s$. The lowest non-uniform mode of a circular disk of radius $R$ with a free rim has $kR$ equal to the first positive zero of $J_1'$, about 1.84. With the rough value $A=15$ pJ/m, this adds 473 mT and makes the stiffness $+273$ mT. An ellipse of the same area and axis ratio 1.35 has a longer axis for the mode to spread along, which lowers these values to about 358 mT and $+158$ mT. Within this estimate reversal begins uniformly. The margin depends on $A$: the stiffness turns negative below about 8.4 pJ/m for the ellipse and 6.3 pJ/m for the disk, and values of this order have been reported for very thin CoFeB layers. Non-uniform dipolar fields are left out, and the estimate does not show that the layer stays uniform at large angles.
